# Infrared dressing of a tunnelling defect: cubic and ohmic baths compared: a program that tests the result

```python
"""Tunnelling defect dressed by a bath of oscillators.

Result under test: with every mode fully displaced, the tunnel splitting is
Delta_r = Delta0*exp(-W), W = (1/2) * integral of J(w)/w^2 at zero temperature.
J = A*w^3 (strain coupling to acoustic phonons) gives a finite W; J = 2*alpha*w
(ohmic) gives W = alpha*ln(wc/wmin), which diverges although the true tunnelling
amplitude of a weakly coupled defect does not follow it to zero.

H = -(Delta0/2) sx + (sz/2) sum hbar*g*(b+b^+) + sum hbar*w*b^+b
J(w) = sum g^2 delta(w-w_k);  D: bias energy per unit strain (exx-eyy)
rho: density; vL, vT: sound speeds; kD: Debye wavenumber
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import hbar, k as kB, e as qe

meV = 1e-3 * qe


# ---------- exact diagonalization of a spin with a few modes ----------
def spin_modes(g, w, delta, levels):
    """Hamiltonian (hbar = 1) with a truncated ladder for each mode."""
    n = len(w)
    sx = sp.csr_matrix([[0., 1.], [1., 0.]])
    sz = sp.csr_matrix([[1., 0.], [0., -1.]])
    low = sp.diags([np.sqrt(np.arange(1, levels))], [1])
    pos = low + low.T
    num = sp.diags([np.arange(levels, dtype=float)], [0])
    H = sp.kron(-0.5 * delta * sx, sp.identity(levels**n))
    for j in range(n):
        left = sp.identity(levels**j)
        right = sp.identity(levels**(n - j - 1))
        X = sp.kron(sp.kron(left, pos), right)
        N = sp.kron(sp.kron(left, num), right)
        H = H + 0.5 * g[j] * sp.kron(sz, X) + w[j] * sp.kron(sp.identity(2), N)
    return H.tocsr()


def ground(g, w, delta, levels):
    """Ground energy and the expectation value of sx."""
    H = spin_modes(g, w, delta, levels)
    dim = H.shape[0]
    if dim < 500:
        vals, vecs = np.linalg.eigh(H.toarray())
    else:
        start = np.zeros(dim)
        start[0] = start[dim // 2] = 1.0
        vals, vecs = eigsh(H, k=1, which='SA', v0=start, ncv=60,
                           tol=1e-10, maxiter=5000)
    v = vecs[:, 0].reshape(2, -1)
    return vals[0], 2 * np.sum(v[0] * v[1])


def optimised(g, w, delta):
    """Best displacement: bare splitting times trial <sx>, variational energy."""
    d = delta
    for _ in range(500):
        d = delta * np.exp(-0.5 * np.sum((g / (w + d))**2))
    f = g * w / (w + d)
    return d, -0.5 * d + np.sum((f**2 - 2 * f * g) / (4 * w))


# one fast mode: the splitting is reduced by the vacuum overlap
levels1 = np.linalg.eigvalsh(
    spin_modes(np.array([1.2]), np.array([1.0]), 0.01, 40).toarray())
fast_exact = (levels1[1] - levels1[0]) / 0.01
fast_fc = np.exp(-1.2**2 / 2)
assert abs(fast_exact / fast_fc - 1) < 1e-3

# one slow mode: the vacuum overlap is not the reduction
gs, ws = np.array([0.1]), np.array([0.05])
slow_exact = ground(gs, ws, 1.0, 25)[1]
slow_fc = np.exp(-0.5 * (gs[0] / ws[0])**2)
assert slow_exact > 0.98 and slow_fc < 0.2
assert abs(slow_exact - optimised(gs, ws, 1.0)[0]) < 2e-3

# chains of modes, each a factor 4 slower than the one before
chain_w = 4.0**(-(np.arange(5) + 0.5))
chain_delta, chain_alpha = 0.02, 0.2
weights = {'ohmic': np.full(5, chain_alpha * np.log(4)),
           'cubic': 0.5 * 16.0**(-np.arange(5))}
chain = {}
for name, wt in weights.items():
    g_all = chain_w * np.sqrt(2 * wt)
    rows = []
    for n in range(1, 6):
        g, w = g_all[:n], chain_w[:n]
        e_ex, s_ex = ground(g, w, chain_delta, 6)
        d_var, e_var = optimised(g, w, chain_delta)
        fc = np.exp(-np.sum(wt[:n]))
        e_full = -0.5 * chain_delta * fc - np.sum(g**2 / (4 * w))
        assert e_ex <= e_var + 1e-7 and e_var <= e_full + 1e-12
        rows.append((fc, s_ex, d_var / chain_delta))
    chain[name] = np.array(rows)
oh, cu = chain['ohmic'], chain['cubic']
assert oh[4, 0] / oh[3, 0] < 0.8 and oh[4, 1] / oh[3, 1] > 0.97
assert abs(oh[4, 1] / oh[4, 2] - 1) < 0.1
assert abs(cu[4, 1] - cu[3, 1]) < 1e-3 and abs(cu[4, 1] - cu[4, 0]) < 0.05
g_oh = chain_w * np.sqrt(2 * weights['ohmic'])
trunc = abs(ground(g_oh, chain_w, chain_delta, 5)[1] - oh[4, 1])
assert trunc < 1e-3


# ---------- infrared counting for J ~ w^s ----------
def decade(s, top, temp):
    """Contribution to the exponent of one decade below 'top'."""
    def integrand(u):
        w = np.exp(u)
        occ = 1.0 if temp == 0 else 1 / np.tanh(w / (2 * temp))
        return w**(s - 1) * occ
    return quad(integrand, np.log(top / 10), np.log(top))[0]


for s in (1.0, 1.5, 3.0):
    for temp, power in ((0, s - 1), (1.0, s - 2)):
        ratio = decade(s, 1e-4, temp) / decade(s, 1e-3, temp)
        assert abs(ratio / 10**(-power) - 1) < 1e-3

# ---------- acoustic phonons: rough potassium chloride host, illustrative defect ----------
rho, a_lat = 2000.0, 0.63e-9
C11, C12, C44 = 50e9, 5e9, 7e9
D, delta0 = 0.5 * qe, 0.1
aniso = C11 - C12 - 2 * C44
CL, CT = C11 - 0.4 * aniso, C44 + 0.2 * aniso
vL, vT = np.sqrt(CL / rho), np.sqrt(CT / rho)
kD = (6 * np.pi**2 * 4 / a_lat**3)**(1 / 3)
speeds, shares = np.array([vL, vT]), np.array([4 / 15, 2 / 5])
A_branch = D**2 * shares / (4 * np.pi**2 * rho * hbar * speeds**5)
A_tot = A_branch.sum()
W0 = D**2 * kD**2 / (16 * np.pi**2 * rho * hbar) * np.sum(shares / speeds**3)
F = 1.0 * qe / 1e-9
alphaF = F**2 / (8 * np.pi**2 * rho * hbar) * (1 / (3 * vL**3) + 2 / (3 * vT**3))


def box_modes(R, kind):
    """Frequencies and g^2 of all modes of a periodic box, R = kD*L/(2 pi)."""
    r = np.arange(-R, R + 1)
    n = np.stack(np.meshgrid(r, r, r, indexing='ij'), -1).reshape(-1, 3)
    length = np.sqrt((n**2).sum(1))
    keep = (length > 0) & (length <= R)
    n, length = n[keep], length[keep]
    unit, kk = n / length[:, None], length * kD / R
    volume = (2 * np.pi * R / kD)**3
    if kind == 'strain':
        vec = D * kk[:, None] * unit * np.array([1., -1., 0.])
    else:
        vec = F * np.tile([1., 0., 0.], (len(kk), 1))
    longi = (vec * unit).sum(1)**2
    trans = (vec**2).sum(1) - longi
    w = np.concatenate([vL * kk, vT * kk])
    return w, np.concatenate([longi, trans]) / (2 * rho * volume * hbar * w)


def exponent(modes):
    return 0.5 * np.sum(modes[1] / modes[0]**2)


strain30, force30 = box_modes(30, 'strain'), box_modes(30, 'force')
W_box15, W_box30 = exponent(box_modes(15, 'strain')), exponent(strain30)
F_box15, F_box30 = exponent(box_modes(15, 'force')), exponent(force30)
assert abs(W_box30 / W0 - 1) < 0.01
assert abs((F_box30 - F_box15) / (alphaF * np.log(2)) - 1) < 0.02
w_top = vT * kD
powers = []
for w, g2 in (strain30, force30):
    powers.append(np.log2(g2[w <= w_top].sum() / g2[w <= w_top / 2].sum()) - 1)
assert abs(powers[0] - 3) < 0.06 and abs(powers[1] - 1) < 0.06
w, g2 = strain30
assert abs(g2[w <= w_top].sum() / (A_tot * w_top**4 / 4) - 1) < 0.02


# elastic anisotropy from the Christoffel equation
def angular_sum(c11, c12, c44, m):
    """Direction average of sum over branches of strain share / v^3."""
    z, wz = np.polynomial.legendre.leggauss(m)
    phi = (np.arange(2 * m) + 0.5) * np.pi / m
    Z, P = np.meshgrid(z, phi, indexing='ij')
    s = np.sqrt(1 - Z**2)
    n = np.stack([s * np.cos(P), s * np.sin(P), Z], -1).reshape(-1, 3)
    wt = np.repeat(wz / 2 / (2 * m), 2 * m)
    M = (c12 + c44) * n[:, :, None] * n[:, None, :]
    for i in range(3):
        M[:, i, i] = c11 * n[:, i]**2 + c44 * (1 - n[:, i]**2)
    val, vec = np.linalg.eigh(M)
    q = (n[:, 0, None] * vec[:, 0, :] - n[:, 1, None] * vec[:, 1, :])**2
    return np.sum(wt[:, None] * q / (val / rho)**1.5)


iso = np.sum(shares / speeds**3)
assert abs(angular_sum(CL, CL - 2 * CT, CT, 30) / iso - 1) < 1e-6
an40, an60 = angular_sum(C11, C12, C44, 40), angular_sum(C11, C12, C44, 60)
W_aniso, W_mesh = W0 * an60 / iso, W0 * abs(an60 - an40) / iso
assert W_mesh < 0.01 * W_aniso
W_disp = W0 * np.pi * quad(lambda x: x**2 / np.sin(np.pi * x / 2), 0, 1)[0]

# temperature and optimised displacement, energies in meV
A_E = A_branch * (meV / hbar)**2
E_max = hbar * speeds * kD / meV


def W_thermal(T):
    kT = kB * T / meV
    total = 0.0
    for A, top in zip(A_E, E_max):
        edge = min(40 * kT, top)
        for lo, hi in ((0, edge), (edge, top)):
            total += 0.5 * A * quad(lambda E: E / np.tanh(E / (2 * kT)),
                                    lo, hi, epsabs=1e-12, epsrel=1e-11)[0]
    return total


def rise(T):
    return np.pi**2 / 6 * A_E.sum() * (kB * T / meV)**2


assert abs((W_thermal(4.0) - W0) / rise(4.0) - 1) < 1e-3
delta_r = delta0 * np.exp(-W0)
delta_opt = delta_r
for _ in range(50):
    W_opt = sum(0.5 * A * quad(lambda E: E**3 / (E + delta_opt)**2, 0, top)[0]
                for A, top in zip(A_E, E_max))
    delta_opt = delta0 * np.exp(-W_opt)
assert 0 < delta_opt / delta_r - 1 < 0.1

# one-phonon decay: explicit evolution into a discrete continuum
A_test, n_modes = 0.004, 800
dw = 2.0 / n_modes
w = (np.arange(n_modes) + 0.5) * dw
H = np.diag(np.concatenate([[1.0], w]))
H[0, 1:] = H[1:, 0] = 0.5 * np.sqrt(A_test * w**3 * dw)
val, vec = np.linalg.eigh(H)
P = [abs(np.sum(vec[0]**2 * np.exp(-1j * val * t)))**2 for t in (100, 300)]
assert abs(np.log(P[0] / P[1]) / 200 / (np.pi / 2 * A_test) - 1) < 0.06
width_ratio = np.pi / 2 * A_E.sum() * delta_r**2
lifetime = hbar / (width_ratio * delta_r * meV)

# six orientations along the cube axes, joined by 90-degree hops only;
# levels to first order in the bare splitting, without strain
hop = np.ones((6, 6)) - np.eye(6)
for i in range(3):
    hop[2 * i, 2 * i + 1] = hop[2 * i + 1, 2 * i] = 0
six = np.linalg.eigvalsh(-0.5 * delta_r * hop)

# ---------- ohmic bath with optimised displacement ----------
alpha, wc = 0.2, 10.0


def mismatch(logd, al, d0):
    """Zero when the trial tunnelling amplitude is self-consistent (by quadrature)."""
    d = np.exp(logd)
    W = quad(lambda u: al * np.exp(2 * u) / (np.exp(u) + d)**2,
             logd - 20, np.log(wc), limit=200)[0]
    return logd - np.log(d0) + W


def scaling(al, d0):
    return d0 * (np.e * d0 / wc)**(al / (1 - al))


ohm_root = np.exp(brentq(mismatch, np.log(1e-8), np.log(delta0),
                         args=(alpha, delta0)))
tiny = np.exp(brentq(mismatch, np.log(1e-12), np.log(1e-4), args=(alpha, 1e-4)))
assert abs(tiny / scaling(alpha, 1e-4) - 1) < 1e-3
assert abs(ohm_root / scaling(alpha, delta0) - 1) < 0.02
scan = [mismatch(x, 1.2, delta0) for x in np.linspace(-40, np.log(delta0), 80)]
assert min(scan) > 0
lows = (1e-3, 1e-6, 1e-9)
ohm_W = [quad(lambda u: alpha, np.log(lo), np.log(wc))[0] for lo in lows]


# ---------- soft polar mode of a quantum paraelectric ----------
def soft_W(gap, top=10.0):
    return alpha * (np.arccosh(top / gap) - np.sqrt(1 - (gap / top)**2))


gaps = (1.0, 0.1, 0.01)
for gap in gaps:
    K = np.sqrt(10.0**2 - gap**2)
    direct = quad(lambda u: np.exp(3 * u) / (np.exp(2 * u) + gap**2)**1.5,
                  np.log(gap) - 15, np.log(K), limit=200)[0]
    assert abs(alpha * direct / soft_W(gap) - 1) < 1e-6

# ---------- printed numbers ----------
print(f"density {rho/1000:.1f} g/cm3, lattice constant {a_lat*1e9:.2f} nm")
print(f"C11, C12, C44: {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"D {D/qe:.2f} eV, bare splitting {delta0:.3f} meV")
print(f"vL {vL/1e3:.3f} km/s, vT {vT/1e3:.3f} km/s, kD {kD/1e9:.3f} 1/nm")
print(f"branch cutoffs L, T: {E_max[0]:.2f}, {E_max[1]:.2f} meV")
print(f"A/hbar^2 {A_E.sum():.5f} 1/meV^2")
print(f"cubic bath: W0 {W0:.4f}, factor exp(-W0) {np.exp(-W0):.4f}")
print(f"dressed splitting {delta_r:.5f} meV = {delta_r*meV/kB:.3f} K")
print(f"box sum of W, R=15: {W_box15:.4f}, R=30: {W_box30:.4f}")
print(f"power of J from box: strain {powers[0]:.3f}, force {powers[1]:.3f}")
print(f"uniform force {F/qe*1e-9:.1f} eV/nm: alpha {alphaF:.4f}")
print(f"force exponent, R=15: {F_box15:.4f}, R=30: {F_box30:.4f}")
print(f"rise of W at 0.1 K: {rise(0.1):.2e}, at 4 K: {rise(4.0):.2e}")
print(f"two-well decay width/splitting at T=0: {width_ratio:.2e}")
print(f"two-well one-phonon lifetime at T=0: {lifetime*1e6:.3f} us")
print("-- sizes of neglected effects --")
print(f"W with elastic anisotropy {W_aniso:.4f}, mesh shift {W_mesh:.1e}")
print(f"splitting with anisotropy {delta0*np.exp(-W_aniso):.5f} meV")
print(f"W with sine dispersion {W_disp:.4f}")
print(f"splitting with sine dispersion {delta0*np.exp(-W_disp):.5f} meV")
print(f"if D = 1 eV: W {W0*(qe/D)**2:.3f}, factor {np.exp(-W0*(qe/D)**2):.4f}")
print(f"optimised displacement: bare splitting times <sx> {delta_opt:.5f} meV")
print(f"strain whose bias equals splitting: {delta_r*meV/D:.2e}")
print("first-order six-orientation levels (meV):", " ".join(f"{x:.4f}" for x in six))
print(f"kT at 0.1 K: {kB*0.1/meV:.5f} meV")
print("-- ohmic bath --")
print(f"alpha {alpha}, cutoff {wc:.0f} meV, bare splitting {delta0} meV")
for lo, W in zip(lows, ohm_W):
    print(f"lower cutoff {lo:.0e} meV: W {W:.3f}, factor {np.exp(-W):.4f}")
print(f"optimised displacement: bare splitting times <sx> {ohm_root:.5f} meV")
print(f"scaling formula {scaling(alpha, delta0):.5f} meV")
print("-- exact diagonalization, energies in units of the cutoff --")
print(f"fast mode w=1, g=1.2: exact {fast_exact:.5f}, overlap {fast_fc:.5f}")
print(f"slow mode w=0.05, g=0.1, Delta0=1: <sx> {slow_exact:.4f}")
print(f"slow mode vacuum overlap {slow_fc:.4f}")
print(f"chain: Delta0 {chain_delta}, ohmic alpha {chain_alpha}")
print("mode frequencies:", " ".join(f"{x:.5f}" for x in chain_w))
print("modes: full overlap, exact <sx>, optimised")
for name in ('ohmic', 'cubic'):
    for n, row in enumerate(chain[name], 1):
        print(f"{name} {n}: {row[0]:.4f} {row[1]:.4f} {row[2]:.4f}")
print(f"ladder truncation shift of <sx>: {trunc:.1e}")
print("-- soft polar mode, alpha 0.2, top 10 meV --")
for gap in gaps:
    print(f"gap {gap} meV: W {soft_W(gap):.4f}, factor {np.exp(-soft_W(gap)):.4f}")
print("PASS")
```

Running it gives:

```
density 2.0 g/cm3, lattice constant 0.63 nm
C11, C12, C44: 50, 5, 7 GPa
D 0.50 eV, bare splitting 0.100 meV
vL 4.336 km/s, vT 2.569 km/s, kD 9.821 1/nm
branch cutoffs L, T: 28.03, 16.61 meV
A/hbar^2 0.00667 1/meV^2
cubic bath: W0 0.4992, factor exp(-W0) 0.6070
dressed splitting 0.06070 meV = 0.704 K
box sum of W, R=15: 0.4979, R=30: 0.4989
power of J from box: strain 2.998, force 1.002
uniform force 1.0 eV/nm: alpha 0.0669
force exponent, R=15: 0.2016, R=30: 0.2479
rise of W at 0.1 K: 8.15e-07, at 4 K: 1.30e-03
two-well decay width/splitting at T=0: 3.86e-05
two-well one-phonon lifetime at T=0: 0.281 us
-- sizes of neglected effects --
W with elastic anisotropy 0.3401, mesh shift 1.0e-14
splitting with anisotropy 0.07117 meV
W with sine dispersion 0.6264
splitting with sine dispersion 0.05345 meV
if D = 1 eV: W 1.997, factor 0.1358
optimised displacement: bare splitting times <sx> 0.06111 meV
strain whose bias equals splitting: 1.21e-04
first-order six-orientation levels (meV): -0.1214 0.0000 0.0000 0.0000 0.0607 0.0607
kT at 0.1 K: 0.00862 meV
-- ohmic bath --
alpha 0.2, cutoff 10 meV, bare splitting 0.1 meV
lower cutoff 1e-03 meV: W 1.842, factor 0.1585
lower cutoff 1e-06 meV: W 3.224, factor 0.0398
lower cutoff 1e-09 meV: W 4.605, factor 0.0100
optimised displacement: bare splitting times <sx> 0.04052 meV
scaling formula 0.04060 meV
-- exact diagonalization, energies in units of the cutoff --
fast mode w=1, g=1.2: exact 0.48674, overlap 0.48675
slow mode w=0.05, g=0.1, Delta0=1: <sx> 0.9950
slow mode vacuum overlap 0.1353
chain: Delta0 0.02, ohmic alpha 0.2
mode frequencies: 0.50000 0.12500 0.03125 0.00781 0.00195
modes: full overlap, exact <sx>, optimised
ohmic 1: 0.7579 0.7720 0.7703
ohmic 2: 0.5743 0.6177 0.6100
ohmic 3: 0.4353 0.5328 0.5173
ohmic 4: 0.3299 0.5036 0.4858
ohmic 5: 0.2500 0.4985 0.4812
cubic 1: 0.6065 0.6254 0.6212
cubic 2: 0.5879 0.6097 0.6049
cubic 3: 0.5867 0.6091 0.6043
cubic 4: 0.5867 0.6090 0.6043
cubic 5: 0.5866 0.6090 0.6043
ladder truncation shift of <sx>: 1.2e-05
-- soft polar mode, alpha 0.2, top 10 meV --
gap 1.0 meV: W 0.3996, factor 0.6706
gap 0.1 meV: W 0.8597, factor 0.4233
gap 0.01 meV: W 1.3202, factor 0.2671
PASS
```
